\section*{Peak and Zero Crossing in Cyclic Oxidation with Oldest-Scale Spalling}

An alloy is oxidized in cycles of hot time $\tau$. Its scale grows parabolically, and at the end of each cycle a fraction $F\ll1$ of the total area loses its scale. When many cycles are needed to renew the surface, the steps merge into a continuous process in which $F$ and $\tau$ enter through the spalling rate $r=F/\tau$ alone. The specimen mass change per area, $M$, can then depend on the time $t$, on $r$, on the parabolic constant $k$ (mass$^2$ area$^{-2}$ time$^{-1}$) and on the pure numbers that describe the oxide. The single mass per area that can be formed from $k$ and $t$ is $\sqrt{kt}$, and the single pure number containing $r$ is $rt$. Hence $M=\sqrt{kt}\,f(rt)$.

If the oldest scale spalls first, $f$ is fixed further. As long as some original scale remains, every event removes a piece of it and starts a fresh patch that is not disturbed again. The events do not interact, so their effects add, and at fixed $t$ the total effect is linear in $r$. Therefore
\begin{equation}
M=\sqrt{kt}\,(1-b\,rt),
\label{form}
\end{equation}
with $b$ a pure number. For $b>0$ this vanishes at $rt=1/b$. Its derivative is proportional to $\tfrac12t^{-1/2}-\tfrac32br\,t^{1/2}$, which vanishes at $rt=1/(3b)$. The zero lies at three times the peak, whatever $b$ is, provided that the original scale lasts until the zero is reached. Whether it does depends on $b$, and so on the composition of the oxide.

To find $b$, let a patch of scale of age $a$ contain the oxygen mass $w=\sqrt{ka}$ per area, where age counts hot time only. Let $S$ be the mass of oxide divided by the mass of oxygen in it. The patch then has oxide mass $Sw$ and contains metal of mass $(S-1)w$. The specimen starts bare, its area stays constant, spalling exposes bare metal, and the new scale grows with the same $k$. Oxide that has spalled is not weighed, and there is no evaporation. The mass is read after the spall that ends the cycle.

The metal present at the start is now either in the specimen, as alloy or bound in retained scale, or in the spalled oxide. The specimen mass change is therefore
\begin{equation}
M=(\text{oxygen in retained scale})-(\text{metal in spalled scale}).
\label{balance}
\end{equation}
Let $n$ be the cycle number and put
\begin{equation}
u=nF=rt,\qquad M=\sqrt{\frac{k\tau}{F}}\;W(u).
\end{equation}
In these units a patch of age $a$, measured on the scale of $u$, holds oxygen $\sqrt a$ per area, and the area spalled during $du$ is $du$.

For $u\le1$ the original scale still covers the area $1-u$ and has age $u$. A patch laid bare at $s$ has area $ds$ and age $u-s$. The retained oxygen is
\begin{align}
R(u)&=(1-u)\sqrt u+\int_0^u\sqrt{u-s}\,ds\nonumber\\
&=u^{1/2}-u^{3/2}+\tfrac23u^{3/2}
=u^{1/2}-\tfrac13u^{3/2}.
\label{retained}
\end{align}
The scale lost at $s$ was original scale of age $s$, so the spalled metal is
\begin{equation}
(S-1)\int_0^u\sqrt s\,ds=\tfrac23(S-1)u^{3/2}.
\end{equation}
Subtracting, and using $\tfrac13+\tfrac23(S-1)=\tfrac13(2S-1)$, gives
\begin{equation}
W(u)=u^{1/2}-\frac{2S-1}{3}\,u^{3/2},\qquad 0\le u\le1.
\label{early}
\end{equation}
This has the form \eqref{form} with $b=(2S-1)/3$. Its derivative is
\begin{equation}
W'(u)=\tfrac12u^{-1/2}-\tfrac12(2S-1)u^{1/2},
\end{equation}
which changes from positive to negative at
\begin{equation}
u_p=\frac1{2S-1},\qquad n_p=\frac1{F(2S-1)}.
\label{peak}
\end{equation}
Every oxide contains metal, so $S>1$ and $u_p<1$: the peak falls within the range of \eqref{early}. The zero of \eqref{early} is at $u_z=3/(2S-1)$. It falls within the range if $3\le2S-1$, that is, if
\begin{equation}
S\ge2 .
\label{condition}
\end{equation}
The factor of three thus requires an oxide that holds at least as much metal as oxygen by mass. The reason can be read from the state at $u=1$, when the last original scale goes. The retained and the spalled scale then contain the same amount of oxygen, $\tfrac23$. The balance \eqref{balance} compares the retained oxygen with the spalled metal, which is $S-1$ times as much, so the curve has reached zero by then if $S-1\ge1$.

For $S<2$ the curve must be followed past $u=1$. The oldest patch is then the one laid bare at $u-1$, so every patch spalls at age 1 and the ages are spread evenly between 0 and 1. The retained oxygen stays at $\int_0^1\sqrt a\,da=\tfrac23$. The spalled metal was $\tfrac23(S-1)$ at $u=1$ and grows by $(S-1)\,du$ from there on. Thus
\begin{align}
W(u)&=\tfrac23-(S-1)\left[\tfrac23+(u-1)\right]\nonumber\\
&=\tfrac23-(S-1)\left(u-\tfrac13\right),\qquad u\ge1.
\label{late}
\end{align}
At $u=1$ both branches give $W=(4-2S)/3$ and the slope $1-S$, so they join smoothly. The line falls, so \eqref{peak} remains the highest point of the whole curve. For $1<S<2$ the line crosses zero at
\begin{equation}
u_z=\frac13+\frac{2}{3(S-1)}=\frac{S+1}{3(S-1)},
\end{equation}
and division by $u_p$ gives
\begin{equation}
\frac{n_z}{n_p}=\frac{(S+1)(2S-1)}{3(S-1)}
=3+\frac{2(S-2)^2}{3(S-1)} .
\label{ratio}
\end{equation}
The last form follows from $(S+1)(2S-1)=2S^2+S-1=9(S-1)+2(S-2)^2$. The excess over three is quadratic in $2-S$, because the two branches share value and slope at $u=1$. It is therefore small for an oxide just below the limit, and it grows without bound as $S\to1$, where spalling removes hardly any metal.

Atomic weights give $S=2.124$ for Al$_2$O$_3$, $3.167$ for Cr$_2$O$_3$ and $4.669$ for NiO, which all satisfy \eqref{condition}. Silica has $S=1.878$ and fails it, but \eqref{ratio} gives 3.011, only 0.4\% above three. These results were tested by a direct summation that follows every patch, adds its oxygen uptake in each cycle and subtracts the oxide that spalls. With $F=0.001$ it gave ratios of 3.000 for alumina and 3.011 for silica. For a model oxide with $S=1.5$ it gave 3.3328, where \eqref{ratio} gives 3.3333.

Since $(2S-1)u_p=1$, the peak height is $W(u_p)=\sqrt{u_p}\,(1-\tfrac13)$. In ordinary units,
\begin{equation}
M_p=\tfrac23\sqrt{k\tau n_p}.
\label{height}
\end{equation}
This is two thirds of the gain that a specimen without spalling would show at the same time. With $x=n/n_p$, so that $u=x/(2S-1)$, equation \eqref{early} becomes
\begin{equation}
\frac{M}{M_p}=\tfrac32x^{1/2}-\tfrac12x^{3/2},\qquad x\le2S-1,
\label{universal}
\end{equation}
a curve without parameters. The oxide fixes only how far it is followed before the straight line \eqref{late} takes over. The slope of that line per cycle is
\begin{equation}
\frac{dM}{dn}=-(S-1)F\sqrt{\frac{k\tau}{F}}=-(S-1)\sqrt{k\tau F}.
\label{slope}
\end{equation}
If the oxide is known and the model holds, the peak yields both constants:
\begin{equation}
F=\frac{1}{(2S-1)n_p},\qquad k=\frac{9M_p^2}{4\tau n_p}.
\label{inverse}
\end{equation}
The final slope then offers a check, because $k$ and $F$ cancel from the combination
\begin{equation}
\frac{n_p}{M_p}\left|\frac{dM}{dn}\right|
=\tfrac32(S-1)\sqrt{Fn_p}=\frac{3(S-1)}{2\sqrt{2S-1}} .
\end{equation}

For alumina this number is 0.94. It tests the growth law, since cubic growth would give 0.56, but hardly the choice of the oldest scale, since spalling at random would give 0.91.

The continuum replaces sums by integrals, and the error can be found. In units of $\sqrt{k\tau}$, after the spall that ends cycle $n\le1/F$, a patch bared at the end of cycle $i$ has age $n-i$, and
\begin{align}
W_n&=(1-nF)\sqrt n+F\sum_{j=0}^{n-1}\sqrt j-(S-1)F\sum_{j=1}^{n}\sqrt j\nonumber\\
&=(1-nF-F)\sqrt n+(2-S)F\sum_{j=1}^n\sqrt j .
\end{align}
The Euler--Maclaurin formula gives $\sum_{j=1}^n\sqrt j=\tfrac23n^{3/2}+\tfrac12n^{1/2}+\zeta(-\tfrac12)+O(n^{-1/2})$. The coefficient of $n^{1/2}$ becomes $1-F+\tfrac12(2-S)F=1-\tfrac12FS$, and that of $n^{3/2}$ becomes $-F+\tfrac23(2-S)F=-\tfrac13F(2S-1)$. Hence
\begin{equation}
W_n\simeq\left(1-\tfrac12FS\right)n^{1/2}-\tfrac13F(2S-1)\,n^{3/2}.
\end{equation}
The constant left out, $(2-S)F\zeta(-\tfrac12)$, is smaller than the leading term by a factor of order $F^{3/2}$ when $n\sim1/F$. Peak and zero are both multiplied by $1-\tfrac12FS$, so for $S\ge2$ their ratio stays at three to first order in $F$.

As an example take an alumina-forming nickel-base alloy near $1200\,^\circ$C in cycles of one hour, with $k=0.01$ mg$^2$ cm$^{-4}$ h$^{-1}$ and $F=0.002$. Here $2S-1=3.249$, and
\begin{align}
n_p&=\frac{1}{0.002\times3.249}=153.9,\qquad n_z=3n_p=461.7,\nonumber\\
M_p&=\tfrac23\sqrt{0.01\times153.9}=0.827\ \text{mg/cm}^2 .
\end{align}
The summation over whole cycles puts the peak at 153.6 and the zero at 460.8, which are the continuum values times $1-\tfrac12FS=0.9979$. Its peak gain is 0.824 mg/cm$^2$. From this peak, \eqref{inverse} returns $F$ and $k$ to within half a per cent of the values put in.

At the zero the original scale still covers $1-3/3.249$, or about 8\%, of the surface. It holds oxygen $\sqrt{0.01\times461.7}=2.15$ mg/cm$^2$. Multiplied by $S$ and divided by an oxide density of 3.95 g/cm$^3$, this is a thickness of 11.6 $\mu$m. The last original scale goes at cycle 500, after which the specimen loses $1.124\sqrt{0.01\times0.002}$ mg/cm$^2$, or 5.03 $\mu$g/cm$^2$, per cycle.

How well could a measurement establish the ratio? The second derivative of \eqref{universal} at $x=1$ is $-\tfrac38-\tfrac38=-\tfrac34$, so that $M/M_p\simeq1-\tfrac38(x-1)^2$ near the peak. A mass within 1\% of the maximum is compatible with $|x-1|\le\sqrt{0.08/3}=0.16$. In the summed curve this range runs from cycle 130 to cycle 179. At $x=3$ the slope of \eqref{universal} is $\tfrac34(3^{-1/2}-3^{1/2})=-0.87$, so a mass error of 1\% of $M_p$ moves the zero by only $0.012\,n_p$, or about two cycles. If the peak is located by that 1\% criterion alone, the ratio can come out anywhere between $461/179=2.6$ and $461/130=3.5$. This spread has to be kept in mind when other laws of growth and spalling are compared with the present one.

Suppose first that the scale grows as $w\propto t^m$. The argument that led to \eqref{form} now gives $W=u^m(1-b_mu)$, with the peak at $u_p=m/[(m+1)b_m]$ and the zero at $1/b_m$. Hence
\begin{equation}
\frac{n_z}{n_p}=\frac{m+1}{m}.
\label{power}
\end{equation}
The integrals of $s^m$ and $(u-s)^m$ are both $u^{m+1}/(m+1)$, so that
\begin{equation}
b_m=1-\frac{1}{m+1}+\frac{S-1}{m+1}=\frac{m+S-1}{m+1}.
\end{equation}
The zero lies at $u\le1$ if $b_m\ge1$, which is again $S\ge2$, whatever the exponent. The number three thus belongs to the parabola, while the condition on the oxide does not. Cubic growth, $m=\tfrac13$, gives a ratio of four, and the summation for alumina confirms it.

Suppose next that growth is parabolic but that a thicker scale spalls more readily, so that the fraction lost at cycle $n$ is $c\sqrt n$, proportional to the thickness of the oldest scale. While original scale remains, the area lost is $\tfrac23cn^{3/2}$. The new patches hold oxygen $c\int_0^n\sqrt{s(n-s)}\,ds=\tfrac{\pi}{8}cn^2$ (substitute $s=n\sin^2\theta$), and the spalled metal is $(S-1)c\int_0^ns\,ds=\tfrac12(S-1)cn^2$. In units of $\sqrt{k\tau}$,
\begin{equation}
W=n^{1/2}-cBn^2,\qquad B=\frac23-\frac\pi8+\frac{S-1}{2}.
\end{equation}
The peak condition $\tfrac12n^{-1/2}=2cBn$ gives $n_p^{3/2}=1/(4cB)$, and the zero is at $n_z^{3/2}=1/(cB)$. The ratio is $4^{2/3}=2.52$. The original scale lasts until the zero if $\tfrac23cn_z^{3/2}=2/(3B)\le1$, that is, if $S\ge1+\pi/4=1.785$, which alumina satisfies. With $c$ chosen to leave the peak near cycle 154, the summation gives 2.52 as well.

Suppose last that the fraction $F$ is taken at random, whatever the age of the scale. A piece of surface escapes spalling for a span $a$ with probability $e^{-a}$, so the area older than $a$ is $e^{-a}$ for $a<u$. Each patch gains oxygen $da/(2\sqrt a)$ as it passes through age $a$, and the retained oxygen is
\begin{equation}
R(u)=\int_0^u\frac{e^{-a}}{2\sqrt a}\,da=\frac{\sqrt\pi}{2}\,\mathrm{erf}\sqrt u .
\end{equation}
Oxygen now spalls at the rate $R$ per unit $u$, so $W=R-(S-1)\int_0^uR\,ds$. For alumina, $W'=0$ at $u=0.350$ and $W=0$ at $u=1.173$, a ratio of 3.35. Older scale is here partly spared and younger scale is partly lost, and the ratio rises by 12\%. With the peak located to 1\% in mass as above, this change would be hidden. The four of cubic growth lies outside the range from 2.6 to 3.5 found above, but its own peak is flatter. For growth as $t^m$ the curve is $M/M_p=(m+1)x^m-mx^{m+1}$, with second derivative $-m(m+1)$ at $x=1$, so that $M/M_p\simeq1-\tfrac29(x-1)^2$ for $m=\tfrac13$. The 1\% criterion then allows $|x-1|$ up to 0.21, and the measured ratio could be as low as $4/1.21=3.3$. The ranges for the two laws thus overlap between about 3.3 and 3.5, and a measured ratio that falls there does not by itself tell cubic from parabolic growth unless the peak is located more closely. The shape of the rest of the curve should then be compared as well. For alumina, even when the scales of mass and time are both fitted, the cubic curve departs from the parabolic one by about 7\% of the peak gain (root mean square up to the zero).

The model also assumes that the alloy can supply the metal. The total oxygen taken up by $u\le1$ is the retained amount \eqref{retained} plus the spalled amount:
\begin{equation}
G(u)=u^{1/2}-\tfrac13u^{3/2}+\tfrac23u^{3/2}=u^{1/2}+\tfrac13u^{3/2}.
\end{equation}
The aluminium consumed is $(S-1)\sqrt{k\tau/F}\,G$. At cycle 461, where $u=0.922$, this is $1.124\times2.236\times1.255=3.16$ mg/cm$^2$. A specimen that weighs what it weighed at the start has thus spent a definite amount of aluminium. With an alloy density of 8 g/cm$^3$, 5 wt\% Al and a half-thickness of 1.5 mm, the reservoir is 60 mg/cm$^2$, of which 5.3\% is gone.

The loss is concentrated near the surface. For linear diffusion with constant $D$ in a thick alloy, with the recession of the interface neglected, a flux $J$ out of the surface lowers the concentration there by $\int_0^tJ(t')\,dt'/\sqrt{\pi D(t-t')}$. With $t=u\tau/F$ and $G'(s)=\tfrac12(s^{-1/2}+s^{1/2})$ this becomes
\begin{align}
\Delta C&=(S-1)\sqrt{\frac{k}{\pi D}}\int_0^u\frac{s^{-1/2}+s^{1/2}}{2\sqrt{u-s}}\,ds\nonumber\\
&=\frac{S-1}{2}\sqrt{\frac{\pi k}{D}}\left(1+\frac u2\right),
\end{align}
because $s=u\sin^2\theta$ turns the two integrals into $\pi$ and $\pi u/2$. With $D=5\times10^{-10}$ cm$^2$/s, or $1.8\times10^{-6}$ cm$^2$/h, the drop at cycle 461 is 109 mg/cm$^3$, which is 27\% of the initial 400 mg/cm$^3$. The neglected recession makes this an overestimate, because the alloy swept by the interface supplies part of the aluminium. If the alloy shrinks by about 0.28 cm$^3$ per gram of aluminium lost, the volume given up held $0.28\times0.4=0.11$ g of aluminium at the start, so the drop is about a tenth smaller, near 24\%. The diffusion length $2\sqrt{Dt}$ is 0.58 mm, well short of the mid-plane, so the thick-alloy solution applies. The first term, present at $u\to0$, is the drop under an unbroken parabolic scale. Spalling adds the factor $1+u/2$, here 1.46, as an average over the surface. Depletion at the surface is thus a far larger effect than the 5\% drawn from the whole section suggests. Under a freshly bared patch it is larger still. The old scale has already caused the drop of the first term, and the new parabolic scale at once adds the same amount again. If the patch is wide enough for sideways diffusion to be neglected over the whole test, which means wider than the diffusion length of 0.58 mm, the local drop just after spalling is therefore about twice the first term, or 37\% of the initial aluminium when recession is neglected. Under a patch much narrower than that, the metal has already shared the average drop, and the new scale adds the first term to it. The local drop then approaches $2+u/2$ times the first term, or about 45\%, until the diffusion length of the new scale exceeds the size of the patch. Whether the remaining aluminium still forms alumina there depends on the alloy, and the model does not decide it. If another oxide forms there, both $k$ and $S$ change and the curve no longer applies.

The values of $k$, $D$ and the aluminium content are rough typical ones for alumina formers at this temperature. The spalled fraction depends strongly on the alloy and on the cooling, and 0.002 is a choice that puts the peak within a test of ordinary length. Real alumina scales can grow more slowly than a parabola. By \eqref{power} this raises the ratio, as far as four for a cubic law, which is the largest shift among the cases worked out here for alumina. Thickness-dependent spalling pulls the other way, to 2.52, so a measured ratio near three does not by itself prove that both assumptions hold. For example, growth as $t^m$ with a spalled fraction proportional to the thickness of the oldest scale gives a gain proportional to $n^m$ and a loss proportional to $n^{2m+1}$ while original scale remains. The ratio is then $[(2m+1)/m]^{1/(m+1)}$, which is 2.93 for $m=0.4$. Real scales may also part within the oxide and leave a layer behind, and chromia evaporates in hot oxygen; neither effect has been sized here. The numerical output lists the inputs of the example and the results of the summation.

\section*{Computed values}
\begin{verbatim}
Oxide: S, peak u, ratio zero/peak by formula, by simulation
  Al2O3: 2.1243, 0.3078, 3.0000, 3.0000
  Cr2O3: 3.1666, 0.1875, 3.0000, 3.0000
  NiO: 4.6685, 0.1199, 3.0000, 3.0001
  SiO2: 1.8777, 0.3629, 3.0114, 3.0112
  model S=1.5: 1.5000, 0.5000, 3.3333, 3.3328
Inputs of the example (rough typical values)
  k = 0.010 mg^2 cm^-4 h^-1 = 2.78e-12 g^2 cm^-4 s^-1
  F = 0.0020 per cycle, 1/F = 500 cycles, tau = 1.0 h
  oxide density = 3.95 g/cm^3
  alloy density = 8.00 g/cm^3, Al = 5.0 wt%
  D = 5.0e-10 cm^2/s, half-thickness = 1.50 mm
Mass curve: continuum formula, then simulation
  mass unit sqrt(k tau/F) = 2.2361 mg/cm^2
  peak cycle = 153.91, 153.58
  zero cycle = 461.73, 460.75
  whole-cycle factor 1-FS/2 = 0.99788
  simulated ratio zero/peak = 3.0000
  peak mass gain = 0.8271, 0.8244 mg/cm^2
  final slope = -5.028, -5.028 microgram/cm^2 per cycle
  original area left at zero = 7.65, 7.80 %
  oldest scale thickness at zero = 11.56 micrometre
  mass within 1% of peak: cycles 130 to 179
  recovered from peak: F = 0.002004, k = 0.009958 mg^2 cm^-4 h^-1
Aluminium supply at the zero crossing: formula, then simulation
  Al consumed = 3.156, 3.156 mg/cm^2
  Al reservoir to mid-plane = 60.0 mg/cm^2, used = 5.26 %
  interface Al drop = 108.5, 108.5 mg/cm^3
  initial Al = 400 mg/cm^3, relative drop = 27.1 %
  diffusion length 2 sqrt(D t) = 0.576 mm
Ratio zero/peak for other laws: formula, then simulation
  cubic growth, alumina: 4.0000, 4.0000
  cubic growth, S=1.5 (simulation only): 4.3745
  spall fraction ~ thickness: 2.5198, 2.5213
  random patches: 3.3498, 3.3494
  random patches, continuum: peak u = 0.3502, zero u = 1.1732
\end{verbatim}
